# Series Resistance and Corrected Admittance of a MOS Capacitor

A metal-oxide-semiconductor capacitor on p-type silicon is measured with a small sinusoidal voltage of angular frequency \(\omega\). With the time factor \(e^{+j\omega t}\), the bridge reports the current-to-voltage ratio as a conductance and a capacitance in parallel,
\[
Y_m=G_m+j\omega C_m .
\]
The current also passes through the silicon bulk, the back contact and the probe. Together these act as a resistance \(R_s\) in series with the device. It is taken to be the same at every gate bias, at fixed frequency and temperature. Interface states exchange holes with the valence band and lag behind the voltage, which produces a loss. The problem is to separate that loss from the heat produced in \(R_s\).

A subscript \(a\) added to a reading means that it was taken in strong accumulation, where the gate bias draws a dense layer of holes to the interface.

## (a) Series resistance from the accumulation reading

**In strong accumulation, treat the oxide and the hole layer as lossless capacitances. Find \(R_s\) and the capacitance in series with it from \(G_{ma}\) and \(C_{ma}\).**

**Solution.** The oxide capacitance \(C_{ox}\) and the accumulation-layer capacitance \(C_{acc}\) carry the same current, so they combine as
\[
\frac1{C_a}=\frac1{C_{ox}}+\frac1{C_{acc}} .
\]
Impedances of series elements add, so the circuit has
\[
Z_{ma}=R_s+\frac1{j\omega C_a}=R_s-\frac{j}{\omega C_a}.
\]
The bridge gives an admittance. To invert it, multiply numerator and denominator by the complex conjugate:
\[
Z_{ma}=\frac1{G_{ma}+j\omega C_{ma}}
=\frac{G_{ma}-j\omega C_{ma}}{G_{ma}^2+\omega^2C_{ma}^2}.
\]
Equating the real parts gives
\[
\boxed{R_s=\frac{G_{ma}}{G_{ma}^2+\omega^2C_{ma}^2}}
\]
Equating the imaginary parts gives
\[
\frac1{\omega C_a}=\frac{\omega C_{ma}}{G_{ma}^2+\omega^2C_{ma}^2},
\]
and therefore
\[
\boxed{C_a=C_{ma}\left[1+\left(\frac{G_{ma}}{\omega C_{ma}}\right)^2\right]}
\]

The ratio of real to imaginary part of \(Z_{ma}\) shows that \(G_{ma}/(\omega C_{ma})=\omega R_sC_a\). Hence
\[
C_{ma}=\frac{C_a}{1+(\omega R_sC_a)^2}.
\]
Series resistance makes the measured accumulation capacitance fall as the frequency rises, although \(C_a\) is constant. For \(\omega R_sC_a\ll1\) the fall is of second order.

The finite \(C_{acc}\) makes \(C_a\) smaller than \(C_{ox}\), but it does not alter \(R_s\), because a lossless series capacitance contributes nothing to the real part of \(Z\).

## (b) Why the reading must come from strong accumulation

**What does the real part of the impedance contain when the interface states are lossy?**

**Solution.** Let the semiconductor side of the oxide have admittance \(Y_s=G_p+j\omega C_p\), where \(G_p\) is the interface-state conductance and \(C_p\) includes the semiconductor capacitance. Then
\[
Z_m=R_s+\frac1{j\omega C_{ox}}+\frac1{G_p+j\omega C_p},
\]
\[
\operatorname{Re}Z_m=R_s+\frac{G_p}{G_p^2+\omega^2C_p^2}.
\]
The last term is the trap loss. In strong accumulation it becomes small for two reasons. The large \(C_{acc}\) enters \(C_p\) and shunts the traps. The many surface holes also make capture fast, so the trap charge hardly lags and \(G_p\) itself is small.

In depletion neither reason holds. If \(\operatorname{Re}Z_m\) from a depletion reading were used as \(R_s\), the trap loss would be counted as resistance, and subtracting it would leave no loss at that bias.

## (c) Corrected conductance and capacitance

**Use \(R_s\) to find the parallel conductance \(G_c\) and capacitance \(C_c\) that the bridge would read at any other bias if \(R_s\) were absent.**

**Solution.** A series element must be subtracted from the impedance:
\[
Z_c=\frac1{Y_m}-R_s=\frac{1-R_sY_m}{Y_m},
\]
\[
Y_c=G_c+j\omega C_c=\frac{Y_m}{1-R_sY_m}.
\]
Multiply above and below by \(1-R_sY_m^*\), where the star denotes the complex conjugate. Since \(Y_mY_m^*=|Y_m|^2\),
\[
Y_c=\frac{Y_m-R_s|Y_m|^2}{|1-R_sY_m|^2}.
\]
The subtracted term in the numerator is real, so it changes the conductance part alone. Define
\[
a=G_m-R_s\left(G_m^2+\omega^2C_m^2\right).
\]
Separating real and imaginary parts gives
\[
G_c=\frac{a}{|1-R_sY_m|^2},\qquad
C_c=\frac{C_m}{|1-R_sY_m|^2}.
\]
To write the denominator with \(a\), note that
\[
Y_m^*(1-R_sY_m)=Y_m^*-R_s|Y_m|^2=a-j\omega C_m .
\]
Taking squared magnitudes,
\[
|Y_m|^2|1-R_sY_m|^2=a^2+\omega^2C_m^2 .
\]
Substitution yields
\[
\boxed{G_c=\frac{(G_m^2+\omega^2C_m^2)\,a}{a^2+\omega^2C_m^2}}
\]
\[
\boxed{C_c=\frac{(G_m^2+\omega^2C_m^2)\,C_m}{a^2+\omega^2C_m^2}}
\]

Two cases check the algebra. If \(R_s=0\), then \(a=G_m\), and the readings are returned unchanged. For the accumulation reading, part (a) gives \(R_s|Y_{ma}|^2=G_{ma}\), so \(a=0\), \(G_c=0\) and \(C_c=C_a\). The second result follows from how \(R_s\) was defined and is no evidence that the circuit is right.

There is also a useful consistency condition. Since \(G_c=|Y_c|^2(\operatorname{Re}Z_m-R_s)\), a negative \(G_c\) means that the assumed \(R_s\) exceeds \(\operatorname{Re}Z_m\) at that bias. A passive device cannot have negative \(G_c\), so \(R_s\), a reading or the assumed series circuit is then wrong. A stray capacitance across the device and \(R_s\) together, for example, can make \(G_c\) negative even when the readings are exact.

## (d) The false loss and its frequency dependence

**How much conductance does \(R_s\) add to the reading, and does a lower frequency remove the difficulty?**

**Solution.** Put \(R_s\) back in series with the corrected device:
\[
Y_m=\frac{Y_c}{1+R_sY_c}
=\frac{Y_c+R_s|Y_c|^2}{|1+R_sY_c|^2}.
\]
The real part is
\[
G_m=\frac{G_c+R_s(G_c^2+\omega^2C_c^2)}{|1+R_sY_c|^2}.
\]
If \(G_c\ll\omega C_c\) and \(R_s|Y_c|\ll1\), then \(G_c^2\) can be dropped and the denominator set to one. Dividing by \(\omega\),
\[
\frac{G_m}{\omega}\simeq\frac{G_c}{\omega}+\omega C_c^2R_s .
\]
The last term is the false loss. At fixed \(C_c\) it is proportional to frequency.

The true loss can fall in the same way. Represent one trap level by a capacitance \(C_{it}\) in series with a resistance \(\tau/C_{it}\), where \(\tau\) is its response time. Its admittance is
\[
\frac{j\omega C_{it}}{1+j\omega\tau}
=\frac{\omega^2\tau C_{it}+j\omega C_{it}}{1+\omega^2\tau^2},
\]
so that \(G_p/\omega=C_{it}\,\omega\tau/(1+\omega^2\tau^2)\). For \(\omega\tau\ll1\) this too is proportional to \(\omega\). Lowering the frequency at fixed bias then reduces both losses together, and their ratio stops improving.

## (e) Numerical correction

**A model capacitor has 10 nm of SiO2, a gate area of \(10^{-3}\) cm², \(10^{16}\) acceptors per cm³ and an interface-state density of \(2\times10^{10}\) cm⁻² eV⁻¹. It is read at 1 MHz and 300 K:**

- **accumulation: \(C_{ma}=332.447\) pF, \(G_{ma}=266.038\) µS;**
- **depletion: \(C_m=80.1306\) pF, \(G_m=19.7765\) µS.**

**Find \(R_s\), \(C_a\), \(C_c\) and \(G_c\).**

**Solution.** These are calculated readings, with more digits than a bridge would justify, so that the subtraction can be followed. The angular frequency is \(\omega=6.28319\times10^6\) rad/s.

In accumulation \(\omega C_{ma}=2088.825\) µS. Thus
\[
R_s=\frac{266.038\times10^{-6}}{(266.038^2+2088.825^2)\times10^{-12}}\ \Omega
=60.00\ \Omega ,
\]
\[
C_a=332.447\left[1+\left(\frac{266.038}{2088.825}\right)^2\right]\text{ pF}
=337.84\text{ pF}.
\]
In depletion \(\omega C_m=503.4754\) µS, and
\[
R_s|Y_m|^2=60.00\,(19.7765^2+503.4754^2)\times10^{-12}\text{ S}
=15.2327\ \mu\text{S}.
\]
The difference is
\[
a=19.7765-15.2327=4.5438\ \mu\text{S}.
\]
The common denominator is
\[
|1-R_sY_m|^2=(1-R_sG_m)^2+(\omega R_sC_m)^2=0.998541 ,
\]
which gives
\[
G_c=\frac{4.5438}{0.998541}=4.550\ \mu\text{S},\qquad
C_c=\frac{80.1306}{0.998541}=80.25\text{ pF}.
\]

The capacitance changes by about 0.15%, while the conductance falls to less than a quarter of its reading. A nearly unchanged capacitance is therefore no proof that \(R_s\) can be ignored. Divided by \(\omega\), the measured loss is 3.148 pF and the corrected loss 0.724 pF. The estimate of part (d) gives a false loss of 2.428 pF, and the sum \(0.724+2.428=3.152\) pF agrees with the reading to about 0.14%.

The same device at the same depletion bias gives:

| Frequency | \(G_m/\omega\) (pF) | \(G_c/\omega\) (pF) |
|---|---:|---:|
| 10 kHz | 0.0531 | 0.0281 |
| 100 kHz | 0.5187 | 0.2696 |
| 1 MHz | 3.1475 | 0.7242 |

The difference between the columns grows almost tenfold per decade. Relative to the true loss, however, it is about 0.9 at both 10 kHz and 100 kHz, and 3.3 at 1 MHz. The model spreads the traps over energy instead of using one level, so their response times range up to a longest value, again called \(\tau\). Here \(\omega\tau=3.0\) at 1 MHz, hence 0.30 at 100 kHz. The two lower frequencies are in or near the region where both losses scale with \(\omega\). This holds for a uniform surface potential. With the 40 mV spread of part (g), some traps are much slower, and the same ratio is 4.7 at 1 MHz, 0.76 at 100 kHz and 0.33 at 10 kHz; it levels off, near 0.27, only from about 1 kHz down.

The real part of \(Z_m\) in depletion is 77.9 Ω. The extra 17.9 Ω above \(R_s\) is the trap loss of part (b). In accumulation the corresponding term of the model is only of order \(10^{-7}\) Ω, even with the trap density raised to \(10^{12}\) cm⁻² eV⁻¹, because the model's traps respond there in about a picosecond. Slow traps inside the oxide are not shunted so well: \(10^{11}\) cm⁻² eV⁻¹ with \(\omega\tau=1\), lying 0.3 to 1 nm from the interface, would add 0.03 to 0.16 Ω to the apparent \(R_s\).

## (f) Removing the oxide

**Is \(G_c\) the interface-state conductance? If not, find \(G_p/\omega\).**

**Solution.** It is not, because \(Y_c\) still contains the oxide in series with \(Y_s\):
\[
\frac1{Y_s}=\frac1{Y_c}-\frac1{j\omega C_{ox}},\qquad
Y_s=\frac{j\omega C_{ox}Y_c}{j\omega C_{ox}-Y_c}.
\]
Let \(\Delta=C_{ox}-C_c\). The denominator is \(-G_c+j\omega\Delta\). Multiplication by its conjugate \(-G_c-j\omega\Delta\) gives
\[
Y_s=\frac{j\omega C_{ox}\left[-G_c^2+\omega^2C_c\Delta-j\omega G_c(\Delta+C_c)\right]}
{G_c^2+\omega^2\Delta^2}.
\]
Because \(\Delta+C_c=C_{ox}\) and \(j(-j)=1\), the real part is \(G_p=\omega^2C_{ox}^2G_c/(G_c^2+\omega^2\Delta^2)\), or
\[
\boxed{\frac{G_p}{\omega}=\frac{\omega C_{ox}^2G_c}{G_c^2+\omega^2(C_{ox}-C_c)^2}}
\]
The oxide thickness gives \(C_{ox}=345.31\) pF. Dividing numerator and denominator by \(\omega^2\),
\[
\frac{G_p}{\omega}=\frac{345.31^2\times0.7242}{0.7242^2+(345.31-80.25)^2}\text{ pF}
=1.229\text{ pF},
\]
which is the value put into the model.

If \(C_a\) replaces \(C_{ox}\), the result is 1.246 pF, about 1.4% above the true value. If the series-resistance correction is omitted and \(C_{ma}\) is used for the oxide, the result is 5.46 pF, or 4.4 times the true value. For these readings the resistance correction matters far more than the small difference between \(C_a\) and \(C_{ox}\).

## (g) Limits of the correction

**How do leakage, an error in \(R_s\), a bridge phase error and lead inductance affect the result? How does the model compare with a real capacitor?**

**Solution.** First let a leakage conductance \(G_t\) lie across the whole capacitance \(C_a\). Then
\[
\operatorname{Re}Z_{ma}=R_s+\frac{G_t}{G_t^2+\omega^2C_a^2}.
\]
The formula of part (a) now overestimates \(R_s\). For \(G_t\ll\omega C_a\) and constant \(G_t\), the excess varies as \(1/\omega^2\), so an apparent \(R_s\) that rises in this way towards low frequency may indicate leakage. A back contact that acts as a resistance and a capacitance in parallel can give the same rise, so the leakage should be measured separately. At 1 MHz a 1% error in \(R_s\) requires \(G_t=2.70\) µS. For the ideal oxide at 4 MV/cm, the zero-temperature Fowler-Nordheim formula gives about \(2\times10^{-15}\) µS. The thermal spread of the electrons at 300 K raises this a few times, but it remains negligible. Defective or much thinner oxides need their own leakage measurement.

Next, differentiate \(Y_c=1/(Z_m-R_s)\):
\[
\frac{dY_c}{dR_s}=Y_c^2,\qquad
\frac{dG_c}{dR_s}=G_c^2-\omega^2C_c^2\simeq-\omega^2C_c^2 .
\]
An \(R_s\) that is 1 Ω too high lowers \(G_c/\omega\) by 0.0405 pF, or 5.6% of its corrected value.

A small common phase error \(\delta\) multiplies each admittance by \(1+j\delta\), and each impedance by \(1-j\delta\). In accumulation the real part shifts by \(-\delta/(\omega C_a)\), which is the error in \(R_s\). In depletion, with small loss, the real part of \(Z_m\) shifts by \(-\delta/(\omega C_c)\). Subtracting the erroneous \(R_s\) and using \(dY_c=-Y_c^2\,dZ_c\simeq\omega^2C_c^2\,dZ_c\) for small changes,
\[
\frac{dG_c}{\omega}\simeq
\omega C_c^2\left(-\frac{\delta}{\omega C_c}+\frac{\delta}{\omega C_a}\right)
=-\delta C_c\left(1-\frac{C_c}{C_a}\right).
\]
For \(\delta=1\) mrad the shift is −0.061 pF, or −8.5% of the corrected loss. The accumulation reading cancels only part of this error.

A series lead inductance \(L\) adds \(j\omega L\) to the impedance. It leaves \(R_s\) unchanged but raises the apparent \(C_a\). For 0.5 µH the rise is 0.67%.

The example has the rough parameters of a good annealed thermal oxide on silicon. Spreading resistance in the wafer accounts for roughly 20 Ω of the 60 Ω; the remainder is assigned to the contacts. The depletion layer changes the bulk resistance by only 0.018 Ω. Sideways conduction in the accumulation layer matters more: for a surface mobility of 50 to 150 cm²/Vs it lowers the spreading resistance in accumulation by 0.06 to 0.16 Ω. Constant \(R_s\) is therefore reasonable against bias, to about 1% of \(G_c\). It is less safe against temperature: a 10 K rise changes the spreading part by an estimated 1.1 to 1.6 Ω, depending on the mobility law and the wafer thickness, enough to move \(G_c/\omega\) by 6 to 9% if the two readings are taken at different temperatures. Quantum confinement of the holes, estimated with a single subband, puts \(C_a\) about 5% below \(C_{ox}\) and raises \(G_p\) by about 3% if \(C_a\) is used for the oxide. Real interfaces also have a surface potential that varies from place to place. A 40 mV spread in the trap response alone lowers the model's \(G_p/\omega\) from 1.23 to 0.87 pF. This changes the trap density inferred from the loss, but not the subtraction of a common series resistance. The remaining estimates are in the numerical output.

## Calculated quantities

```
INPUTS (rough typical values)
temperature 300 K; frequency 1 MHz
oxide thickness 10 nm; gate area 1e-03 cm2
acceptors 1e+16 cm-3; valence states 3e+19 cm-3
series resistance put in 60.0 ohm
trap density 2e+10 cm-2 eV-1
capture cross-section 1e-15 cm2; speed 1e+07 cm/s
depletion surface potential 0.10 V
accumulation oxide field 4.0 MV/cm
MODEL READINGS AND CORRECTION
angular frequency 6.28319e+06 rad/s
oxide capacitance Cox 345.313 pF
accumulation: Cma 332.447 pF, Gma 266.038 uS
accumulation: w*Cma 2088.825 uS
extracted Rs 60.000 ohm; Ca 337.839 pF
depletion: Cm 80.1306 pF, Gm 19.7765 uS
depletion: w*Cm 503.4754 uS
Rs*|Ym|^2 15.2327 uS; a 4.5438 uS
|1-Rs*Ym|^2 0.998541
corrected Cc 80.2477 pF; Gc 4.5504 uS
Gm/w 3.1475 pF; Gc/w 0.7242 pF
false loss w*Cc^2*Rs 2.4277 pF
Re Z in depletion 77.90 ohm
trap time constant 0.479 us; w*tau 3.007
Gp/w put in 1.2291 pF; recovered with Cox 1.2291 pF
Gp/w with Ca for Cox 1.2457 pF
Gp/w without Rs correction 5.4633 pF
ratio uncorrected/true Gp 4.44
10 kHz: Gm/w 0.0531 pF, Gc/w 0.0281 pF
100 kHz: Gm/w 0.5187 pF, Gc/w 0.2696 pF
1000 kHz: Gm/w 3.1475 pF, Gc/w 0.7242 pF
TIME-DOMAIN TEST (single trap level)
Rs 60.0000 ohm; Gc 5.6291 uS, known 5.6291 uS
NEGLECTED EFFECTS
accumulation layer: Fermi-Dirac 15.61 nF, Boltzmann 26.71 nF
Ca below Cox: 2.16 %
confined holes: mass 0.29 m0, mean depth 2.35 nm
confined: Ca below Cox 4.95 %, Gp error 3.23 %
tunnel barrier 3.1 eV, oxide mass 0.42 m0
tunnel current 1.1e-19 A/cm2; conductance 1.7e-15 uS
leakage shifting Rs by 1 %: 2.70 uS
field/rough breakdown field of 10 MV/cm: 0.40
accumulation trap loss 2.5e-07 ohm at 1e+12 cm-2 eV-1
lead 0.5 uH: Ca shift 0.67 %
phase error 1 mrad: Rs shift -0.471 ohm, Gc/w shift -0.0612 pF
Rs too high by 1 ohm: Gc/w shift -0.0405 pF
hole mobility 400 cm2/Vs; spreading 21.9 ohm
depletion width 114 nm: Rs change 0.018 ohm
10 K warmer, mobility power -2.2: Rs change 1.64 ohm
fluctuations 40 mV: Gp/w 0.8692 pF
```
